# Elastic Energy of a Misfit Bilayer, Held Flat and Free to Bend: verification in Python

```python
"""Bilayer of two equally thick layers with equal biaxial modulus and misfit.

Result under test: free spherical bending removes 3/4 of the elastic energy
that is left when the layers share the misfit while held flat.
Symbols: h layer thickness, M = E/(1-nu) biaxial modulus, eps misfit strain,
kappa curvature, a disc radius, z height above the interface.
Flat energy per area M h eps^2/2; free energy M h eps^2/8;
kappa = 3 eps/(4 h).
"""
import numpy as np
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

GX, GW = np.polynomial.legendre.leggauss(3)


def plate(h1, h2, M1, M2, eps, nu, modes):
    """Minimise the layerwise energy over chosen strains and curvatures.

    Columns of modes span the allowed (ex, ey, kx, ky), z from the interface.
    Layer 1 is below, layer 2 above and naturally longer by eps.
    """
    H = np.zeros((4, 4))
    g = np.zeros(4)
    const = 0.0
    for lo, hi, M, nat in ((-h1, 0, M1, -eps / 2), (0, h2, M2, eps / 2)):
        Q = M / (1 + nu) * np.array([[1, nu], [nu, 1]])
        e = np.array([nat, nat])
        for x, w in zip(GX, GW):
            z = (lo + hi) / 2 + x * (hi - lo) / 2
            wt = w * (hi - lo) / 2
            B = np.array([[1, 0, z, 0], [0, 1, 0, z]])
            H += wt * B.T @ Q @ B
            g += wt * B.T @ Q @ e
            const += wt * e @ Q @ e / 2
    T = np.array(modes, float).T
    p = T @ np.linalg.solve(T.T @ H @ T, T.T @ g)
    return p @ H @ p / 2 - g @ p + const, p


FLAT = [[1, 0, 0, 0], [0, 1, 0, 0]]
CYL = FLAT + [[0, 0, 1, 0]]
FREE = CYL + [[0, 0, 0, 1]]


def removed_share(h1, h2, M1, M2, eps, nu, modes):
    flat = plate(h1, h2, M1, M2, eps, nu, FLAT)[0]
    return 1 - plate(h1, h2, M1, M2, eps, nu, modes)[0] / flat


def shape(x):
    return (np.array([x * (x - 1) / 2, 1 - x * x, x * (x + 1) / 2]),
            np.array([x - 0.5, -2 * x, x + 0.5]))


def with_midpoints(lines):
    out = np.zeros(2 * len(lines) - 1)
    out[::2] = lines
    out[1::2] = (lines[1:] + lines[:-1]) / 2
    return out


def disc_3d(a, nu, hold_flat):
    """Axisymmetric 3D elastic disc, h = M = eps = 1, biquadratic elements.

    Returns the energy divided by the plate value (pi a^2)/2 of the flat state.
    The natural strain is a dilatation +1/2 above and -1/2 below.
    """
    E = 1 - nu
    lam = E * nu / ((1 + nu) * (1 - 2 * nu))
    G = E / (2 * (1 + nu))
    C = np.zeros((4, 4))
    C[:3, :3] = lam
    C[:3, :3] += 2 * G * np.eye(3)
    C[3, 3] = G
    d = np.array([0, .02, .05, .1, .2, .35, .55, .8, 1.1, 1.5, 2, 3,
                  4.5, 6.5, 9, 12, 16])
    rl = np.concatenate([np.linspace(0, a - 16, 7)[:-1], a - d[::-1]])
    half = np.array([0, .02, .08, .2, .4, .6, .8, .92, 1])
    zl = np.concatenate([-half[:0:-1], half])
    r, z = with_midpoints(rl), with_midpoints(zl)
    nz = len(z)
    n = 2 * len(r) * nz
    f = np.zeros(n)
    const = 0.0
    rows, cols, vals = [], [], []
    gauss = [(shape(x), w) for x, w in zip(GX, GW)]
    for i in range(len(rl) - 1):
        dr = (rl[i + 1] - rl[i]) / 2
        for j in range(len(zl) - 1):
            dz = (zl[j + 1] - zl[j]) / 2
            sign = 1 if zl[j] + zl[j + 1] > 0 else -1
            nat = sign * np.array([.5, .5, .5, 0])
            node = [(2 * i + p) * nz + 2 * j + q
                    for p in range(3) for q in range(3)]
            dof = np.array([[2 * k, 2 * k + 1] for k in node]).ravel()
            Ke = np.zeros((18, 18))
            for (Nr, Dr), wr in gauss:
                rad = Nr @ r[2 * i:2 * i + 3]
                for (Nz, Dz), wz in gauss:
                    N = np.outer(Nr, Nz).ravel()
                    Nr_r = np.outer(Dr, Nz).ravel() / dr
                    Nz_z = np.outer(Nr, Dz).ravel() / dz
                    B = np.zeros((4, 18))
                    B[0, ::2] = Nr_r
                    B[1, ::2] = N / rad
                    B[2, 1::2] = Nz_z
                    B[3, ::2] = Nz_z
                    B[3, 1::2] = Nr_r
                    wt = wr * wz * dr * dz * rad
                    Ke += wt * B.T @ C @ B
                    f[dof] += wt * B.T @ (C @ nat)
                    const += wt * nat @ C @ nat / 2
            rows.append(np.repeat(dof, 18))
            cols.append(np.tile(dof, 18))
            vals.append(Ke.ravel())
    K = coo_matrix((np.concatenate(vals),
                    (np.concatenate(rows), np.concatenate(cols))),
                   shape=(n, n)).tocsr()
    free = np.ones(n, bool)
    free[2 * np.arange(nz)] = False          # no radial motion on the axis
    mid = nz // 2                           # interface height
    held = range(len(r)) if hold_flat else [0]
    for i in held:
        free[2 * (i * nz + mid) + 1] = False
    idx = np.flatnonzero(free)
    u = spsolve(K[idx][:, idx].tocsc(), f[idx])
    return 4 * (const - f[idx] @ u / 2) / a**2


def stretching(E, nu, t, kappa, a):
    """Mean membrane energy of a spherical cap, radial displacement relaxed."""
    x, w = np.polynomial.legendre.leggauss(12)
    rho, w = (x + 1) / 2, w / 2
    Q = E * t / (1 - nu**2) * np.array([[1, nu], [nu, 1]])
    H, g, const = np.zeros((3, 3)), np.zeros(3), 0.0
    scale = (kappa * a)**2
    for q, wt in zip(rho, w):
        B = np.array([[1, 3 * q**2, 5 * q**4], [1, q**2, q**4]])
        e = np.array([q**2 / 2, 0])          # strain from slope, over scale
        H += 2 * q * wt * B.T @ Q @ B
        g += 2 * q * wt * B.T @ Q @ e
        const += q * wt * e @ Q @ e
    return scale**2 * (const - g @ np.linalg.solve(H, g) / 2)


# Example: rough room-temperature values, GaAs stiffness for both layers
h, a, eps = 100e-9, 5e-6, 4e-4
c11, c12, c44 = 119e9, 54e9, 59e9
C = np.full((3, 3), c12) + (c11 - c12) * np.eye(3)
S = np.linalg.inv(C)
M = 1 / (S[0, 0] + S[0, 1])
assert abs(M / (c11 + c12 - 2 * c12**2 / c11) - 1) < 1e-10
E100 = 1 / S[0, 0]
nu = -S[0, 1] / S[0, 0]
E110 = 1 / (S[0, 0] - (S[0, 0] - S[0, 1] - 1 / (2 * c44)) / 2)

# Plate energies, curvature and removed share
U_flat, p_flat = plate(h, h, M, M, eps, nu, FLAT)
U_free, p_free = plate(h, h, M, M, eps, nu, FREE)
U_cyl, p_cyl = plate(h, h, M, M, eps, nu, CYL)
kappa = p_free[2]
assert abs(U_flat / (M * h * eps**2 / 2) - 1) < 1e-9
assert abs(U_free / (M * h * eps**2 / 8) - 1) < 1e-9
assert abs(kappa * 4 * h / (3 * eps) - 1) < 1e-9
assert abs(p_free[3] / kappa - 1) < 1e-9
assert max(abs(p_free[:2])) < 1e-9 * eps
share = 1 - U_free / U_flat
cyl_share = 1 - U_cyl / U_flat
assert abs(share - 0.75) < 1e-9
assert abs(cyl_share - 3 * (1 + nu) / 8) < 1e-9

# Unequal moduli and unequal thicknesses
for m in (0.2, 1.02, 3.0):
    got = removed_share(1, 1, 1, m, 1, 0.3, FREE)
    assert abs(got - 12 * m / (1 + 14 * m + m * m)) < 1e-9
for h2 in (0.3, 2.0):
    got = removed_share(1, h2, 1, 1, 1, 0.3, FREE)
    assert abs(got - 3 * h2 / (1 + h2)**2) < 1e-9
share_m = removed_share(h, h, M, 1.02 * M, eps, nu, FREE)

# Three-dimensional discs; the edge share falls as 1/a
ratio = a / h
free1, free2 = disc_3d(ratio, nu, False), disc_3d(2 * ratio, nu, False)
flat1, flat2 = disc_3d(ratio, nu, True), disc_3d(2 * ratio, nu, True)
free_lim, flat_lim = 2 * free2 - free1, 2 * flat2 - flat1
assert abs(free_lim - 0.25) < 2e-3   # next edge term is of order (h/a)^2
assert abs(flat_lim - 1) < 2e-3

# Stretching forced by Gaussian curvature
U_str = stretching(E100, nu, 2 * h, kappa, a)
assert abs(U_str / (E100 * 2 * h * kappa**4 * a**4 / 384) - 1) < 1e-8
str_share = U_str / U_flat
assert abs(str_share / (3 * (1 - nu) * kappa**2 * a**4
                        / (512 * h**2)) - 1) < 1e-8
a_tie = np.sqrt(8 * h / kappa)
U_tie = U_free + stretching(E100, nu, 2 * h, kappa, a_tie)
assert abs(U_tie / U_cyl - 1) < 1e-8

# Difference of surface stress between top and bottom faces
d_tau = 0.1
force = M * h * eps / 2


def bilayer_energy(k):
    total = 0.0
    for s in (-1, 1):
        zz = s * h * (GX + 1) / 2
        total += M * np.sum(GW * h / 2 * (k * zz - s * eps / 2)**2)
    return total


def loaded(k):
    return bilayer_energy(k) + 2 * d_tau * h * k


e0, e1, e2 = loaded(0), loaded(kappa), loaded(2 * kappa)
k_tau = kappa * (0.5 - (e1 - e0) / (e2 - 2 * e1 + e0))
shift = k_tau / kappa - 1
assert abs(shift + d_tau / force) < 1e-8
share_tau = 1 - bilayer_energy(k_tau) / U_flat

# Elastic strain above the interface in the free state
s_int = M * (-eps / 2)
s_top = M * (kappa * h - eps / 2)
z_zero = eps / (2 * kappa)
assert abs(s_top / (M * eps / 4) - 1) < 1e-8
assert abs(z_zero / (2 * h / 3) - 1) < 1e-8

print("INPUTS (rough GaAs/AlGaAs values)")
print(f"layer thickness h = {h*1e9:.0f} nm")
print(f"disc radius a = {a*1e6:.1f} um")
print(f"misfit eps = {eps*100:.3f} %")
print(f"C11, C12, C44 = {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print("ELASTIC CONSTANTS")
print(f"biaxial modulus M = {M/1e9:.1f} GPa")
print(f"Poisson ratio nu along [100] = {nu:.3f}")
print(f"Young modulus [100] = {E100/1e9:.1f} GPa")
print(f"Young modulus [110] = {E110/1e9:.1f} GPa")
print("PLATE RESULT")
print(f"one layer takes all misfit: {M*h*eps**2*1e3:.3f} mJ/m2")
print(f"flat sharing energy = {U_flat*1e3:.3f} mJ/m2")
print(f"free bending energy = {U_free*1e3:.3f} mJ/m2")
print(f"energy removed = {(U_flat-U_free)*1e3:.3f} mJ/m2")
print(f"removed share, sphere = {share:.6f}")
print(f"removed share, cylinder = {cyl_share:.4f}")
print(f"curvature kappa = {kappa/1e3:.3f} 1/mm")
print(f"radius of curvature = {1e6/kappa:.1f} um")
print(f"rim drop kappa a^2/2 = {kappa*a*a/2*1e9:.1f} nm")
print(f"flat stress size in each layer = {M*eps/2/1e6:.1f} MPa")
print(f"free: upper layer at interface = {s_int/1e6:.1f} MPa")
print(f"free: upper layer at top face = {s_top/1e6:.1f} MPa")
print(f"free: zero-stress height = {z_zero*1e9:.1f} nm")
print("3D DISC, energies over plate flat energy")
print(f"a/h = {ratio:.0f}: held flat {flat1:.4f}, free {free1:.4f}")
print(f"a/h = {2*ratio:.0f}: held flat {flat2:.4f}, free {free2:.4f}")
print(f"extrapolated: held flat {flat_lim:.4f}, free {free_lim:.4f}")
print(f"removed share of example disc = {1-free1/flat1:.4f}")
print("NEGLECTED EFFECTS")
print(f"stretching over flat energy = {str_share*100:.3f} %")
print(f"same, scaled by E110/E100 = {str_share*E110/E100*100:.3f} %")
print(f"sphere-cylinder tie radius = {a_tie*1e6:.1f} um")
print(f"removed share at 2 % modulus difference = {share_m:.6f}")
print(f"layer force M h eps/2 = {force:.2f} N/m")
print(f"assumed surface stress difference = {d_tau:.2f} N/m")
print(f"curvature change from it = {shift*100:.1f} %")
print(f"removed share with it = {share_tau:.5f}")
print("all good")
```

Running it gives:

```
INPUTS (rough GaAs/AlGaAs values)
layer thickness h = 100 nm
disc radius a = 5.0 um
misfit eps = 0.040 %
C11, C12, C44 = 119, 54, 59 GPa
ELASTIC CONSTANTS
biaxial modulus M = 124.0 GPa
Poisson ratio nu along [100] = 0.312
Young modulus [100] = 85.3 GPa
Young modulus [110] = 120.9 GPa
PLATE RESULT
one layer takes all misfit: 1.984 mJ/m2
flat sharing energy = 0.992 mJ/m2
free bending energy = 0.248 mJ/m2
energy removed = 0.744 mJ/m2
removed share, sphere = 0.750000
removed share, cylinder = 0.4921
curvature kappa = 3.000 1/mm
radius of curvature = 333.3 um
rim drop kappa a^2/2 = 37.5 nm
flat stress size in each layer = 24.8 MPa
free: upper layer at interface = -24.8 MPa
free: upper layer at top face = 12.4 MPa
free: zero-stress height = 66.7 nm
3D DISC, energies over plate flat energy
a/h = 50: held flat 0.9711, free 0.2477
a/h = 100: held flat 0.9856, free 0.2489
extrapolated: held flat 1.0001, free 0.2500
removed share of example disc = 0.7449
NEGLECTED EFFECTS
stretching over flat energy = 0.227 %
same, scaled by E110/E100 = 0.321 %
sphere-cylinder tie radius = 16.3 um
removed share at 2 % modulus difference = 0.749982
layer force M h eps/2 = 2.48 N/m
assumed surface stress difference = 0.10 N/m
curvature change from it = -4.0 %
removed share with it = 0.74878
all good
```
